# Schottky contact: depletion width, capacitance and the Mott-Schottky line

## 1. A slab with no electrons in it

Let a metal fill $x<0$ and an n-type semiconductor fill $x>0$. The semiconductor contains $N$ donors per volume, each with charge $+1$. Suppose that all mobile electrons have left the layer $0<x<W_0$, and that beyond $W_0$ they neutralize the donors completely. The charge density is then $N$ inside the layer and zero outside it. The missing charge sits as a negative sheet on the metal surface.

The algebra is in atomic units, where the elementary charge and $4\pi\varepsilon_0$ are both 1. With relative permittivity $\kappa$, Poisson's equation for the electrostatic potential $\phi$ is

$$\phi''=-\frac{4\pi}{\kappa}\rho .$$

An electron has charge $-1$, so its energy changes by $u=-\phi$. Take $\phi=0$ deep in the semiconductor. Then $u(x)$ is the upward bending of the bands, and inside the layer

$$u''=\frac{4\pi N}{\kappa}.$$

The field vanishes in the neutral bulk. There is no sheet of charge at $W_0$, so $u'$ is continuous there and $u'(W_0)=0$. Integrating once, and then again with $u(W_0)=0$, gives

$$u'=-\frac{4\pi N}{\kappa}(W_0-x),\qquad u=\frac{2\pi N}{\kappa}(W_0-x)^2 .$$

Call the bending at the surface $B=u(0)$. Setting $x=0$ gives

$$W_0=\sqrt{\frac{\kappa B}{2\pi N}} .$$

A larger bending needs a wider layer, and heavier doping a thinner one. In this formula the layer shrinks to nothing as $N\to\infty$ at fixed $B$. A real metal still screens over a small but finite length, which the formula does not describe.

## 2. What sets the bending

The bending follows from the alignment of the energy levels. Let $\Phi$ be the barrier: the height of the conduction-band edge at the contact above the metal's Fermi level. If the vacuum level is continuous across the contact, $\Phi$ is the metal's work function minus the semiconductor's electron affinity. A dipole at the interface adds its own potential step. Here $\Phi$ is taken as given and independent of bias.

In the bulk, let the band edge lie $\zeta$ above the Fermi level, and let $T$ stand for $kT$ as an energy. For a parabolic band of effective mass $m$ and a dilute electron gas, the density is

$$n=2\int\!\frac{d^3k}{(2\pi)^3}\,e^{-(\zeta+k^2/2m)/T}
=N_C\,e^{-\zeta/T},\qquad N_C=2\left(\frac{mT}{2\pi}\right)^{3/2}.$$

The factor 2 counts spin, and the Gaussian integral is $(2\pi mT)^{3/2}$. If every donor is ionized, neutrality requires $n=N$, so

$$\zeta=T\ln\frac{N_C}{N}.$$

At zero bias one Fermi level runs through both materials. The band edge is $\Phi$ above it at the surface and $\zeta$ above it in the bulk, so the bending is $\Phi-\zeta$.

Now let $V$ be the potential of the semiconductor's back contact relative to the metal. A positive $V$ lowers the electron energies in the bulk by $V$, while the surface band edge stays $\Phi$ above the metal's Fermi level. The bending grows to

$$B=\Phi-\zeta+V=V-V_{fb},\qquad V_{fb}=-(\Phi-\zeta).$$

At $V=V_{fb}$ the bands are flat. With this sign convention positive $V$ is reverse bias.

**Numbers.** Take a model contact with fully ionized donors, $\kappa=10$, $m=0.5$, $\Phi=0.80$ eV, temperature 300 K and $N=10^{-7}$ Å$^{-3}$, which is $10^{17}$ cm$^{-3}$. Then $T=0.02585$ eV and $N_C=8.872\times10^{-6}$ Å$^{-3}$, so

$$\zeta=0.02585\,\ln(88.72)=0.116\ \text{eV},\qquad V_{fb}=-(0.800-0.116)=-0.684\ \text{V}.$$

Integrating the Fermi-Dirac occupation numerically at this $\zeta$ gives a density 0.4% below the Boltzmann value, so the dilute-gas formula is adequate.

To use electronvolts and angstroms, restore the factor $q=e^2/(4\pi\varepsilon_0)=14.40$ eV Å beside each density in Poisson's equation. At zero bias

$$W_0=\sqrt{\frac{10\times0.684}{2\pi\times14.40\times10^{-7}}}\ \text{Å}\approx 870\ \text{Å}.$$

## 3. The capacitance of the sharp-edged slab

The semiconductor's charge per area is $Q_0=NW_0=\sqrt{\kappa NB/2\pi}$. A capacitance measurement adds a small alternating voltage to the bias and records the change of charge. The quantity needed is therefore $C=dQ/dV$, per unit area. Since $dB=dV$,

$$C=\frac12\sqrt{\frac{\kappa N}{2\pi B}}=\frac{\kappa}{4\pi W_0}.$$

This is the capacitance of two plates a distance $W_0$ apart. The added charge appears at the edge of the layer, where donors are newly uncovered, and on the metal. The ratio $Q_0/B$ is twice as large, because the charge already present is spread through the whole layer.

Squaring and inverting gives

$$\frac1{C^2}=\frac{8\pi}{\kappa N}\,(V-V_{fb}).$$

This is a straight line that meets zero at $V_{fb}$. Its limit $B\to0$ exposes a fault. The width goes to zero and the capacitance to infinity, as if the electrons could form an arbitrarily sharp edge. At a finite temperature they cannot.

## 4. Letting the electrons in

Let the electron density follow the local band edge:

$$n(x)=N e^{-u(x)/T}.$$

This assumes that the Fermi level of the semiconductor's electrons is flat across the layer. At zero bias that is equilibrium. Under reverse bias it may fail close to the metal, but this does no harm as long as $n$ there is negligible beside $N$. When $\Phi-\zeta$ is many times $T$, as in the model contact, where it is about $26\,T$, a bending of only a few $T$ requires forward bias, where a current flows and $n$ at the surface is not negligible. There the flat Fermi level is an assumption of the model, and the small-bending results below hold only as far as it does. Holes are taken to be negligible throughout.

The charge density is $\rho=N-n$, and Poisson's equation becomes

$$u''=\frac{4\pi N}{\kappa}\left(1-e^{-u/T}\right).$$

Multiply both sides by $u'$. The left side is the derivative of $u'^2/2$. On the right, $u'(1-e^{-u/T})$ is the derivative of $u+Te^{-u/T}$. In the bulk $u=u'=0$, where this last expression equals $T$. Integrating from the bulk to $x$ therefore gives

$$u'^2=\frac{8\pi N}{\kappa}\,g(u),\qquad g(u)=u-T+Te^{-u/T}.$$

**Small bending.** For $u\ll T$, expanding the exponential to second order gives $g\approx u^2/2T$. The decaying solution has $u'=-u/L$, with

$$L=\sqrt{\frac{\kappa T}{4\pi N}} .$$

The bending dies away exponentially over this Debye length, which is 120 Å in the example. On its bulk side the edge of the depleted layer is therefore smeared over a few Debye lengths instead of being sharp.

**Large bending.** For $u\gg T$ the exponential disappears and $g\approx u-T$. The sharp-edged slab obeys $u'^2=(8\pi N/\kappa)u$, as squaring its $u'$ shows. The electrons thus leave a trace even where almost none remain: the squared field is that of a bending smaller by $T$.

## 5. Charge, width and capacitance with the tail

The total charge per area is the integral of $\rho=(\kappa/4\pi)u''$. Since $u'$ vanishes in the bulk and is negative at the surface,

$$Q=\frac{\kappa}{4\pi}\left[0-u'(0)\right]=\frac{\kappa}{4\pi}|u'(0)|=\sqrt{\frac{\kappa N}{2\pi}\,g(B)} .$$

There is no longer a sharp edge, so define the depletion width by the charge, $W=Q/N$. For $B\gg T$,

$$W=\sqrt{\frac{\kappa\,(B-T)}{2\pi N}} .$$

To find the capacitance, differentiate $Q^2=(\kappa N/2\pi)g(B)$ with respect to $B$. This gives $2QC=(\kappa N/2\pi)g'(B)$, where $g'=1-e^{-B/T}$. Solve for $C$, insert $Q$, and invert the square:

$$\frac1{C^2}=\frac{16\pi^2Q^2}{\kappa^2N^2g'^2}
=\frac{8\pi}{\kappa N}\,
\frac{B-T+Te^{-B/T}}{\left(1-e^{-B/T}\right)^2}.$$

**Flat-band limit.** As $B\to0$, $g\to B^2/2T$ and $g'\to B/T$, so the fraction tends to $T/2$. Then $1/C^2\to4\pi T/\kappa N$, which is $C=\kappa/4\pi L$. The infinity has gone, and the Debye length has taken the place of the width.

**Depletion limit.** For $B\gg T$ the exponentials drop out, leaving $C=\kappa/4\pi W$ and the Mott-Schottky line

$$\boxed{\;\frac1{C^2}=\frac{8\pi}{\kappa N}\left(V-V_{fb}-T\right)\;}$$

In SI units, with $\varepsilon=\kappa\varepsilon_0$, this reads

$$\frac1{C^2}=\frac{2}{e\varepsilon N}\left(V-V_{fb}-\frac{kT}{e}\right).$$

The line meets zero at $V_{fb}+kT/e$. That point is an extrapolation: there $B=T$, and the full formula gives $1/C^2=(8\pi/\kappa N)\,Te^{-1}/(1-e^{-1})^2$, which is not zero.

To see where the line becomes usable, Poisson's equation with the electron tail was solved by finite differences and Newton iteration on a 1 Å grid. The charge was summed over the grid and differentiated numerically with respect to bias. Dividing the resulting $1/C^2$ by the straight-line value gives:

| $B/T$ | ratio |
|---:|---:|
| 2 | 1.519 |
| 3 | 1.135 |
| 5 | 1.015 |
| 10 | 1.0001 |

At five times $kT$ the grid value exceeds the straight-line value by 1.5% of the latter. A fit depends on the slope, which converges more slowly than the value. At $B=5T$ the slope of the full formula is still about 5% below that of the line, and its tangent meets zero at $B\approx0.73\,T$ instead of $T$. At $B=10T$ the slope is within 0.1%. Points with a bending much below $10\,kT$ are therefore best left out of a straight-line fit.

## 6. Where the extra $kT$ comes from

The potential drop depends on where the charge lies as well as on its amount. Integrating by parts,

$$\int_0^\infty x\,u''\,dx=\left[x\,u'\right]_0^\infty-\int_0^\infty u'\,dx=0+u(0)=B,$$

because $u'$ decays exponentially in the bulk. With $u''=4\pi\rho/\kappa$ this becomes

$$B=\frac{4\pi}{\kappa}\int_0^\infty x\,\rho\,dx .$$

Compare a sharp box with the same total charge: density $N$ out to $W$. Its drop is

$$\frac{4\pi N}{\kappa}\,\frac{W^2}{2}=\frac{2\pi N}{\kappa}W^2=g(B)\approx B-T .$$

The smooth distribution has less charge than the box inside $W$, where some electrons remain. It has the same amount more outside $W$, where some donors are uncovered. Charge has moved away from the metal, and this supplies the remaining drop $T$. In the grid solution at zero bias, the charge moment gives 0.684 V and the box 0.658 V. The difference is 0.026 V, or $kT/e$.

The profile shows the same shift. Where $u\gg T$, take the negative root of $u'^2=(8\pi N/\kappa)(u-T)$ and divide by $2\sqrt{u-T}$:

$$\frac{d}{dx}\sqrt{u-T}=-\sqrt{\frac{2\pi N}{\kappa}} .$$

Integrate from the surface, where $\sqrt{B-T}=W\sqrt{2\pi N/\kappa}$, and square:

$$u=T+\frac{2\pi N}{\kappa}(W-x)^2 .$$

The parabola of section 1 keeps its curvature, but its foot is raised by $T$. The foot itself lies outside the range of the formula. At $x=W$ the grid solution has a bending of 0.0155 eV, about $0.6\,kT$, and the electron density there is 55% of its bulk value.

The derivation also shows what replaces $T$ when the electron gas is not dilute. For any local relation $n(u)$, the first integral has $g(B)=B-\int_0^B (n/N)\,du$. If $n$ falls off fast enough for the integral to converge, as it does for Fermi-Dirac electrons in a parabolic band, the integral tends to a constant in deep depletion, and this constant takes the place of $T$ in the line. For $n=Ne^{-u/T}$ it equals $T$.

## 7. Reading a plot

For the model contact at zero bias,

$$W=\sqrt{\frac{10\times(0.6840-0.0259)}{2\pi\times14.40\times10^{-7}}}\ \text{Å}\approx853\ \text{Å}.$$

The sharp-edge value of 870 Å is 2% larger. The capacitance is

$$C=\frac{\kappa}{4\pi qW}=\frac{10}{4\pi\times14.40\times853}
=6.48\times10^{-5}\ \frac{e}{\text{V Å}^2},$$

or 0.104 µF/cm². Other biases give the following values. The widths come from the formula, and the last two columns from the grid solution.

| $V$ (V) | $W$ (Å) | $C$ ($10^{-5}\,e$/(V Å²)) | $1/C^2$ ($10^8$ V² Å⁴/$e^2$) |
|---:|---:|---:|---:|
| 0.0 | 853 | 6.479 | 2.382 |
| 0.5 | 1131 | 4.884 | 4.192 |
| 1.0 | 1354 | 4.082 | 6.001 |
| 1.5 | 1544 | 3.578 | 7.811 |
| 2.0 | 1714 | 3.224 | 9.620 |

Treat the last column as data. Its slope is

$$S=\frac{(9.620-2.382)\times10^8}{2.0}=3.619\times10^8\ \frac{\text{V Å}^4}{e^2},$$

and the line meets zero at

$$V_0=-\frac{2.382}{3.619}\ \text{V}=-0.658\ \text{V}.$$

The doping follows from the slope, provided that $\kappa$ is known:

$$N=\frac{8\pi q}{\kappa S}=\frac{8\pi\times14.40}{10\times3.619\times10^8}\ \text{Å}^{-3}
=1.00\times10^{-7}\ \text{Å}^{-3}.$$

The flat-band potential is $V_{fb}=V_0-kT/e=-0.658-0.026=-0.684$ V. The barrier is $\Phi=-V_{fb}+\zeta=0.684+0.116=0.800$ eV, with $\zeta$ calculated from the fitted doping. Reading $V_0$ itself as the flat-band potential would make the barrier 0.026 eV too low.

The contact area $A$ enters the two results differently. The measured capacitance is $AC$, so the measured slope is $S/A^2$. An error in $A$ spoils the doping quadratically but leaves the crossing point, and hence $V_{fb}$, alone. The barrier feels it only through $\zeta$, which moves by $2T$ times the logarithm of the area ratio, about 0.005 eV for a 10% error at 300 K.

At a semiconductor electrode in an electrolyte, the potential is measured against a reference electrode. This adds the same constant to $V$ and $V_{fb}$, so the line keeps its form. For n-type material, subtracting $kT/e$ from the crossing then gives $V_{fb}$ on the reference scale. The barrier formula above, however, requires $V$ to be measured from the metal of a Schottky contact.

## 8. Acceptors instead of donors

In p-type material the fixed charge is $-N$ and the carriers are holes. The definition of $V$ is unchanged, so the surface potential relative to the bulk is still $\phi(0)=-(V-V_{fb})$. Depletion of holes requires this to be positive, that is, $V<V_{fb}$.

The hole density is $Ne^{-\phi/T}$, so $\rho=-N(1-e^{-\phi/T})$ and

$$\phi''=\frac{4\pi N}{\kappa}\left(1-e^{-\phi/T}\right).$$

This is the earlier equation with $\phi$ in place of $u$ and $V_{fb}-V$ in place of $B$. Both the charge and the direction of depletion change sign, so $dQ/dV$ stays positive. In depletion

$$\frac1{C^2}=\frac{8\pi}{\kappa N}\left(V_{fb}-V-T\right).$$

The slope is negative and the zero crossing is at $V_{fb}-kT/e$. For a p-type model with the same $N$ and $\kappa$ and with $V_{fb}=0.500$ V, a fit to the grid solution crosses zero at 0.474 V. For both types the crossing lies on the depletion side of flat band.

## 9. Relaxing two assumptions

**Doping that varies with depth.** Return to the sharp edge, now with donor density $N(x)$. Moving the edge by $dW$ adds charge $N(W)\,dW$ at distance $W$. By the moment formula, the bending grows by $dB=(4\pi/\kappa)\,W N(W)\,dW$. The ratio of added charge to added voltage is still $C=\kappa/4\pi W$, and

$$\frac{d}{dV}\frac1{C^2}=\frac{16\pi^2}{\kappa^2}\,2W\frac{dW}{dB}=\frac{8\pi}{\kappa N(W)} .$$

In the sharp-edge picture the local slope gives the doping at the edge of the layer. With the electron tail this remains a good approximation only where $N(x)$ changes little over a Debye length; an abrupt step in the doping appears blurred over a few Debye lengths. A curved plot can therefore mean uneven doping, and extrapolating it no longer gives the flat-band potential by the rule above.

**A thin insulating layer at the contact.** Let it have a constant capacitance $C_i$ per area and contain no charge. It takes part of the voltage, so $V-V_{fb}=B+Q/C_i$. The two capacitances are in series. With $C_s=\kappa/4\pi W$ for the semiconductor,

$$\frac1{C^2}=\frac1{C_s^2}+\frac{2}{C_sC_i}+\frac1{C_i^2}.$$

In depletion the first term is $(8\pi/\kappa N)(B-T)$. The second is $8\pi W/\kappa C_i=(8\pi/\kappa N)\,Q/C_i$, because $Q=NW$. Together they restore the full voltage:

$$\frac1{C^2}=\frac{8\pi}{\kappa N}\left(V-V_{fb}-T\right)+\frac1{C_i^2}.$$

The slope, and hence the doping, is unaffected. The crossing moves by $-\kappa N/8\pi C_i^2$, so a straight plot does not by itself guarantee a correct flat-band potential. The shift is small when $C_i$ is large and the doping light. The same algebra describes the compact layer of an electrolyte, as far as its capacitance is constant.

Other failures lie outside both calculations. If traps or interface states follow the alternating voltage, their charge adds to $dQ$. If interface states behind an insulating layer follow only the slow change of bias, they add nothing to $dQ$, but their charge changes the voltage across that layer and so the share of $V$ that bends the bands. If holes collect at the surface, the donors no longer supply all the positive charge. In each of these cases the slope need not measure $N$.
